# Peltier cooling against Joule heating in a tunnel junction: verification in Python

```python
# Result under test: an electrode of a tunnel junction, both sides at temperature T,
# is cooled on balance only for bias V < 2*S*T (S = Seebeck magnitude), because
# net heat drawn = I*(S*T - V/2).  The optimum is V = S*T, with heat (S*T)^2/(2R).
# Independent road: energy integrals for elastic tunnelling with Fermi functions.
# Energies are in eV from the midpoint of the two Fermi levels, which lie at +-V/2.
# "slope" sets the energy dependence of the transmission; "skew" = 0 fixes the
# transmission to the midpoint, +-0.5 makes it follow one of the Fermi levels.
import numpy as np
from scipy.constants import k, e
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

T = 300.0
KB = k / e
energy = np.linspace(-1.2, 1.2, 9601)
step = energy[1] - energy[0]


def bounded(x):
    return 1.0 + np.tanh(x)


def exponential(x):
    return np.exp(x)


def flows(V, shape, slope, skew=0.0, dT=0.0):
    """Particle flow and flow of energy E; unit mean transmission gives flow = V."""
    left = expit(-(energy - V / 2) / (KB * (T + dT / 2)))
    right = expit(-(energy + V / 2) / (KB * (T - dT / 2)))
    spectrum = shape(slope * (energy - skew * V)) * (left - right)
    return spectrum.sum() * step, (energy * spectrum).sum() * step


def seebeck(shape, slope):
    """Definition: open-circuit voltage per kelvin for a small temperature difference."""
    dT = 0.1
    V0 = brentq(lambda V: flows(V, shape, slope, 0.0, dT)[0], -1e-3, 1e-3, xtol=1e-14)
    return abs(V0) / dT


def slope_for(S, shape):
    return brentq(lambda a: seebeck(shape, a) - S, 0.5, 15.0, xtol=1e-9)


def peltier(V, shape, slope, skew=0.0):
    number, energy_flow = flows(V, shape, slope, skew)
    return energy_flow / number


def net_heat(V, shape, slope, skew=0.0):
    """Heat drawn from the electrode with Fermi level +V/2, times resistance (V^2)."""
    number, energy_flow = flows(V, shape, slope, skew)
    return energy_flow - V / 2 * number


def threshold(shape, slope, skew=0.0):
    return brentq(lambda V: net_heat(V, shape, slope, skew), 0.005, 0.08, xtol=1e-12)


# Model parameters: parallel (P) and antiparallel (AP) magnetic states
S_P, S_AP = 50e-6, 30e-6            # V/K
RA = 10.0                         # ohm um^2, parallel state
area = 0.01                       # um^2
R_P = RA / area
R_AP = 2 * R_P
thickness_nm = 1.5                # for the field estimates only; an MgO barrier with this RA is nearer 1 nm
V_test = 0.024

# Formula side
Pi_P, Pi_AP = S_P * T, S_AP * T
V_P, V_AP = 2 * Pi_P, 2 * Pi_AP
Q_max = Pi_P**2 / (2 * R_P)
I_P, I_AP = V_test / R_P, V_test / R_AP
Q_P = I_P * (Pi_P - V_test / 2)
Q_AP = I_AP * (Pi_AP - V_test / 2)

# Integral side
a_P = slope_for(S_P, bounded)
a_AP = slope_for(S_AP, bounded)
Pi_small = peltier(1e-4, bounded, a_P)
assert abs(Pi_small / Pi_P - 1) < 1e-4      # Kelvin relation, small finite bias

# Error of constant Peltier coefficient for the tanh shape: second order if symmetric,
# first if skewed.  This depends on the shape: for an exponential transmission with
# fixed slope, skew only rescales the flows and leaves the threshold unchanged.
order = {}
for skew in (0.0, 0.5):
    error = [peltier(V, bounded, a_P, skew) - Pi_P for V in (0.008, 0.004)]
    order[skew] = error[0] / error[1]
assert 3.7 < order[0.0] < 4.3
assert 1.7 < order[0.5] < 2.5

V_sym = threshold(bounded, a_P)
V_low = threshold(bounded, a_P, -0.5)
V_high = threshold(bounded, a_P, 0.5)
V_sym_AP = threshold(bounded, a_AP)
# 6 percent allows for the second-order bias dependence of the Peltier coefficient
assert abs(V_sym / V_P - 1) < 0.06
assert abs(V_sym_AP / V_AP - 1) < 0.06
assert V_low < V_sym < V_high

# Another transmission shape: relative error must fall about fourfold when S halves
V_exp = threshold(exponential, slope_for(S_P, exponential))
V_exp_half = threshold(exponential, slope_for(S_P / 2, exponential))
fall = (V_exp / V_P - 1) / (V_exp_half / Pi_P - 1)
assert 3.4 < fall < 4.6

best = minimize_scalar(lambda V: -net_heat(V, bounded, a_P),
                       bounds=(0.001, 0.03), method="bounded",
                       options={"xatol": 1e-9})
Q_best = -best.fun / R_P
assert abs(best.x / Pi_P - 1) < 0.06
assert abs(Q_best / Q_max - 1) < 0.06

Q_P_int = net_heat(V_test, bounded, a_P) / R_P
Q_AP_int = net_heat(V_test, bounded, a_AP) / R_AP
assert Q_P > 0 and Q_P_int > 0              # parallel state cools
assert Q_AP < 0 and Q_AP_int < 0            # antiparallel state heats

# Neglected effects, with rough typical inputs
g_barrier = 5e8                   # W/(m^2 K), barrier with its interfaces
dT_cancel = Q_max / (g_barrier * area * 1e-12)
S_metal = 10e-6                   # V/K, electrode metal against its lead
shift_metal = 2 * S_metal * T
field = V_P / (thickness_nm * 1e-7) / 1e6
V_break = 1.0                     # V, rough breakdown voltage
field_break = V_break / (thickness_nm * 1e-7) / 1e6

print(f"Temperature: {T:.0f} K; thermal energy kT: {KB*T*1e3:.2f} meV")
print(f"Seebeck magnitude, P: {S_P*1e6:.0f} uV/K; AP: {S_AP*1e6:.0f} uV/K")
print(f"Peltier coefficient ST, P: {Pi_P*1e3:.1f} mV; AP: {Pi_AP*1e3:.1f} mV")
print(f"Threshold 2ST, P: {V_P*1e3:.1f} mV; AP: {V_AP*1e3:.1f} mV")
print(f"Threshold energy eV over kT, P: {V_P/(KB*T):.2f}")
print(f"Resistance-area product, P: {RA:.0f} ohm um^2; area: {area:.2f} um^2")
print(f"Resistance, P: {R_P:.0f} ohm; AP: {R_AP:.0f} ohm")
print(f"Optimum bias, formula: {Pi_P*1e3:.1f} mV; integrals: {best.x*1e3:.2f} mV")
print(f"Peak cooling, formula: {Q_max*1e9:.1f} nW; integrals: {Q_best*1e9:.1f} nW")
print(f"Test bias: {V_test*1e3:.0f} mV")
print(f"Current at test bias, P: {I_P*1e6:.0f} uA; AP: {I_AP*1e6:.0f} uA")
print(f"Peltier heat drawn, P: {I_P*Pi_P*1e9:.0f} nW; AP: {I_AP*Pi_AP*1e9:.0f} nW")
print(f"Half Joule heat, P: {I_P*V_test/2*1e9:.0f} nW; AP: {I_AP*V_test/2*1e9:.0f} nW")
print(f"Net heat drawn, formula, P: {Q_P*1e9:.0f} nW; AP: {Q_AP*1e9:.0f} nW")
print(f"Net heat drawn, integrals, P: {Q_P_int*1e9:.1f} nW; AP: {Q_AP_int*1e9:.1f} nW")
print(f"Peltier coefficient from integrals at 0.1 mV, P: {Pi_small*1e3:.4f} mV")
print(f"Peltier error ratio, 8 mV over 4 mV, symmetric: {order[0.0]:.2f}")
print(f"Peltier error ratio, 8 mV over 4 mV, skewed tanh: {order[0.5]:.2f}")
print(f"Integral threshold, symmetric, P: {V_sym*1e3:.2f} mV; AP: {V_sym_AP*1e3:.2f} mV")
print(f"Integral threshold, tanh skewed either way, P: {V_low*1e3:.1f} and {V_high*1e3:.1f} mV")
print(f"Integral threshold, exponential transmission, P: {V_exp*1e3:.2f} mV")
print(f"Fall of relative threshold error when S is halved: {fall:.2f} times")
print(f"Rough barrier thermal conductance: {g_barrier/1e6:.0f} MW/(m^2 K)")
print(f"Temperature difference cancelling peak cooling, barrier leak alone: {dT_cancel:.4f} K")
print(f"Rough Seebeck magnitude of electrode metal against lead: {S_metal*1e6:.0f} uV/K")
print(f"Threshold shift if that were left out, constant Peltier coefficient: {shift_metal*1e3:.1f} mV")
print(f"Barrier thickness, for field estimates only: {thickness_nm:.1f} nm; field at threshold: {field:.2f} MV/cm")
print(f"Rough breakdown voltage: {V_break:.0f} V; breakdown field: {field_break:.1f} MV/cm")
print("success")
```

Running it gives:

```
Temperature: 300 K; thermal energy kT: 25.85 meV
Seebeck magnitude, P: 50 uV/K; AP: 30 uV/K
Peltier coefficient ST, P: 15.0 mV; AP: 9.0 mV
Threshold 2ST, P: 30.0 mV; AP: 18.0 mV
Threshold energy eV over kT, P: 1.16
Resistance-area product, P: 10 ohm um^2; area: 0.01 um^2
Resistance, P: 1000 ohm; AP: 2000 ohm
Optimum bias, formula: 15.0 mV; integrals: 15.38 mV
Peak cooling, formula: 112.5 nW; integrals: 114.4 nW
Test bias: 24 mV
Current at test bias, P: 24 uA; AP: 12 uA
Peltier heat drawn, P: 360 nW; AP: 108 nW
Half Joule heat, P: 288 nW; AP: 144 nW
Net heat drawn, formula, P: 72 nW; AP: -36 nW
Net heat drawn, integrals, P: 79.4 nW; AP: -33.7 nW
Peltier coefficient from integrals at 0.1 mV, P: 15.0000 mV
Peltier error ratio, 8 mV over 4 mV, symmetric: 4.00
Peltier error ratio, 8 mV over 4 mV, skewed tanh: 2.08
Integral threshold, symmetric, P: 31.03 mV; AP: 18.22 mV
Integral threshold, tanh skewed either way, P: 27.8 and 35.3 mV
Integral threshold, exponential transmission, P: 31.08 mV
Fall of relative threshold error when S is halved: 4.15 times
Rough barrier thermal conductance: 500 MW/(m^2 K)
Temperature difference cancelling peak cooling, barrier leak alone: 0.0225 K
Rough Seebeck magnitude of electrode metal against lead: 10 uV/K
Threshold shift if that were left out, constant Peltier coefficient: 6.0 mV
Barrier thickness, for field estimates only: 1.5 nm; field at threshold: 0.20 MV/cm
Rough breakdown voltage: 1 V; breakdown field: 6.7 MV/cm
success
```
